# Why the ALDA local-field factor works up to about twice kF: a program that tests the result

```python
"""
Result under test (unpolarized electron gas, Hartree atomic units):
the ALDA local-field factor G = A Q^2, Q = q/kF, stays near the Corradini
fit to Monte Carlo data up to Q about 2, where the exact small-q parabola
meets the large-q asymptote B + C Q^2. A GGA gives G = A Q^2 + D Q^4.
Definitions: f_xc(q) = -(4 pi/q^2) G(q); n density; rs Wigner-Seitz radius;
F(n, sigma) xc energy per volume, sigma = |grad n|^2;
t_c correlation kinetic energy per electron; chi static density response.
"""
import numpy as np
import mpmath as mp
from scipy.optimize import brentq
from pyscf.dft import libxc

mp.mp.dps = 30
PI = np.pi
LYP_A, LYP_B, LYP_C, LYP_D = 0.04918, 0.132, 0.2533, 0.349


def density(rs):
    return 3 / (4 * PI * rs**3)


def fermi(rs):
    return (9 * PI / 4)**(1 / 3) / rs


def ec_pw(rs):
    """Perdew-Wang correlation energy per electron, unpolarized."""
    a = mp.mpf('0.0310906908696549')
    x = mp.sqrt(rs)
    poly = 7.5957*x + 3.5876*x**2 + 1.6382*x**3 + 0.49294*x**4
    return -2*a*(1 + 0.21370*rs)*mp.log(1 + 1/(2*a*poly))


def pw_volume_energy(n):
    return n * ec_pw((3 / (4 * mp.pi * n))**(mp.mpf(1) / 3))


def lyp_volume_energy(n):
    u = n**(-mp.mpf(1) / 3)
    c_tf = mp.mpf(3) / 10 * (3 * mp.pi**2)**(mp.mpf(2) / 3)
    return -LYP_A*n*(1 + LYP_B*c_tf*mp.exp(-LYP_C*u))/(1 + LYP_D*u)


def quadratic_coefficient(volume_energy, rs):
    """Exchange part 1/4 plus the correlation part."""
    curvature = float(mp.diff(volume_energy, mp.mpf(density(rs)), 2))
    return 0.25 - fermi(rs)**2 * curvature / (4 * PI)


def pbe_type_quartic(mu, beta):
    return 9 / 32 * (mu - PI**2 * beta / 3)


MU_B88 = 16 * PI / 3 * (6 * PI**2)**(1 / 3) * 0.0042
D_PBESOL = pbe_type_quartic(10 / 81, 0.046)
D_B88 = pbe_type_quartic(MU_B88, 0.0)


def lyp_quartic(rs):
    n = density(rs)
    u = n**(-1 / 3)
    w = u**2 * np.exp(-LYP_C * u) / (1 + LYP_D * u)
    delta = LYP_C * u + LYP_D * u / (1 + LYP_D * u)
    f_sigma = LYP_A * LYP_B * w * (3 + 7 * delta) / (72 * n)
    return -fermi(rs)**4 * f_sigma / (2 * PI)


def limits(rs):
    """A, B, C of the two limiting forms, and t_c."""
    a = quadratic_coefficient(pw_volume_energy, rs)
    x = np.sqrt(rs)
    b = (1 + 2.15*x + 0.435*x**3) / (3 + 1.57*x + 0.409*x**3)
    t_c = -float(mp.diff(lambda r: r * ec_pw(r), mp.mpf(rs)))
    return a, b, PI * t_c / (2 * fermi(rs)), t_c


def corradini_parameters(rs):
    a, b, c, _ = limits(rs)
    g = b / (a - c)
    return b, c, g, 1.5 / rs**0.25 * a / (b * g), 1.2 / (b * g)


def corradini(Q, rs):
    b, c, g, alpha, decay = corradini_parameters(rs)
    return c*Q**2 + b*Q**2/(g + Q**2) + alpha*Q**4*np.exp(-decay*Q**2)


def wave_field_factor(xc, rs, Q):
    """G from the energy of n(1 + eps cos qz), directly from libxc."""
    n0, q = density(rs), Q * fermi(rs)
    phase = 2 * PI * (np.arange(64) + 0.5) / 64

    def mean_energy(eps):
        n = n0 * (1 + eps * np.cos(phase))
        slope = -n0 * eps * q * np.sin(phase)
        zero = np.zeros_like(n)
        rho = n if xc.startswith('LDA') else np.array([n, slope, zero, zero])
        return np.mean(n * libxc.eval_xc(xc, rho)[0])

    base = mean_energy(0.0)

    def kernel(eps):
        return 4 * (mean_energy(eps) - base) / (eps * n0)**2

    value = (4 * kernel(0.01) - kernel(0.02)) / 3
    return -q**2 * value / (4 * PI)


def free_response(rs, Q):
    """chi0 for Q >= 2 by integration over slices of the Fermi sphere."""
    z, weight = np.polynomial.legendre.leggauss(200)
    integral = np.sum(weight * PI * (1 - z**2) / (Q**2 / 2 + Q * z))
    return -4 * fermi(rs) * integral / (2 * PI)**3


def response_ratio(G, rs, Q):
    coulomb = 4 * PI / (Q * fermi(rs))**2
    return 1 / (1 - coulomb * free_response(rs, Q) * (1 - G))


def ring_recoil(q, strength=4.0, cut=30):
    """Two particles on a ring, interaction strength*cos(x1-x2).
    Returns q^2(-chi q^2/(4N) - 1) and the mean k^2 per particle."""
    p = np.arange(-cut, cut + 1)
    hop = strength / 2
    off = np.ones(len(p) - 1) * hop
    h0 = np.diag(p.astype(float)**2) + np.diag(off, 1) + np.diag(off, -1)
    energy, vectors = np.linalg.eigh(h0)
    ground = vectors[:, 0]
    p1 = np.arange(-cut, q + cut + 1)
    off = np.ones(len(p1) - 1) * hop
    h = np.diag((p1**2 + (q - p1)**2) / 2.0)
    h += np.diag(off, 1) + np.diag(off, -1)
    source = np.zeros(len(p1))
    source[:len(p)] += ground
    source[q:q + len(p)] += ground
    excited = np.linalg.solve(h - energy[0] * np.eye(len(p1)), source)
    chi = -2 * source @ excited
    return q**2 * (-chi * q**2 / 8 - 1), np.sum(ground**2 * p**2)


def models(Q, rs):
    """ALDA, PBEsol, BLYP, Corradini."""
    a = quadratic_coefficient(pw_volume_energy, rs)
    a_blyp = quadratic_coefficient(lyp_volume_energy, rs)
    return (a * Q**2, a * Q**2 + D_PBESOL * Q**4,
            a_blyp * Q**2 + (D_B88 + lyp_quartic(rs)) * Q**4,
            corradini(Q, rs))


# Kernel formulas against energies of actual density waves.
LDA = 'LDA_X,LDA_C_PW_MOD'
PBE = 'GGA_X_PBE,GGA_C_PBE'
PBESOL = 'GGA_X_PBE_SOL,GGA_C_PBE_SOL'
BLYP = 'GGA_X_B88,GGA_C_LYP'
worst_wave = 0.0
for rs in (2.0, 5.0):
    for Q in (1.0, 2.0):
        alda, pbesol, blyp, _ = models(Q, rs)
        for xc, formula in ((LDA, alda), (PBE, alda),
                            (PBESOL, pbesol), (BLYP, blyp)):
            error = abs(wave_field_factor(xc, rs, Q) - formula)
            worst_wave = max(worst_wave, error)
            # remaining error: fourth order in the wave amplitude
            assert error < 2e-5, (xc, rs, Q, error)

# Kinetic energy controls the large-q response, with interaction present.
ring_value, ring_k2 = ring_recoil(80)
assert abs(ring_value / (4 * ring_k2) - 1) < 0.01  # next order is 1/q^2

# Three-dimensional factor 1/3: the mean k^2 of a Fermi sphere is 3/5 kF^2.
n2, k2 = density(2.0), fermi(2.0)
sphere_k2 = 3*n2/k2**2 * ((20*k2)**2/(4*n2) + 1/free_response(2.0, 20.0))
assert abs(sphere_k2 / 0.6 - 1) < 0.01

# Slice integration against the closed Lindhard function.
half = 1.25
lindhard = 0.5 + (1 - half**2)/(4*half)*np.log((1 + half)/(half - 1))
assert abs(free_response(2.0, 2.5)*PI**2/k2 + lindhard) < 1e-8

print("Hartree atomic units; G and its coefficients are dimensionless")
print(f"largest density-wave test error in G: {worst_wave:.1e}")
print(f"ring: recoil coefficient {ring_value:.4f}, 4<k^2> {4*ring_k2:.4f}")
print(f"Fermi sphere <k^2>/kF^2 from large-q response: {sphere_k2:.4f}")
print(f"mu of B88: {MU_B88:.4f}; mu of PBEsol: {10/81:.4f}")
print(f"pi^2 beta/3 of PBEsol: {PI**2*0.046/3:.4f}")
print(f"Q^4 coefficient D: PBEsol {D_PBESOL:.5f}, B88 alone {D_B88:.5f}")

scan = np.linspace(0.02, 2.0, 199)
for rs in (2.0, 5.0):
    a, b, c, t_c = limits(rs)
    crossing = np.sqrt(b / (a - c))
    fit_b, fit_c, g, alpha, decay = corradini_parameters(rs)
    deviation = a * scan**2 / corradini(scan, rs) - 1
    edge = brentq(lambda Q: a*Q**2/corradini(Q, rs) - 1.2, 1.8, 3.0)
    assert 1.8 < crossing < 2.2
    assert np.max(np.abs(deviation)) < 0.15
    assert a * 2.5**2 / corradini(2.5, rs) > 1.25
    alda, pbesol, blyp, fit = models(2.0, rs)
    assert abs(pbesol / fit - 1) < 0.05 and blyp / fit > 1.5
    a_blyp = quadratic_coefficient(lyp_volume_energy, rs)
    d_lyp = lyp_quartic(rs)
    print(f"rs = {rs:.0f} bohr: kF = {fermi(rs):.4f} 1/bohr, "
          f"n = {density(rs):.6f} 1/bohr^3")
    print(f"  e_c = {float(ec_pw(rs)):.5f} Ha, t_c = {t_c:.5f} Ha")
    print(f"  A = {a:.4f}, B = {b:.4f}, C = {c:.4f}")
    print(f"  limits cross at q/kF = {crossing:.3f}")
    print(f"  fit: g = {g:.4f}, alpha = {alpha:.4f}, b = {decay:.4f}")
    print(f"  fit Q^4 coefficient at small q: {alpha - b/g**2:.4f}")
    print(f"  BLYP: A = {a_blyp:.4f}, D(LYP) = {d_lyp:.5f}, "
          f"D(total) = {D_B88+d_lyp:.5f}")
    print("  q/kF   ALDA  PBEsol   BLYP  Corradini")
    for Q in (0.5, 1.0, 1.5, 2.0, 2.5, 3.0):
        print(f"  {Q:.1f}  " + "  ".join(f"{v:.4f}" for v in models(Q, rs)))
    print(f"  ALDA vs fit for q <= 2kF: lowest {100*deviation.min():.1f} %, "
          f"highest {100*deviation.max():.1f} %")
    print(f"  ALDA exceeds fit by 20 % at q/kF = {edge:.3f}")
    ratios = [response_ratio(G, rs, 2.0) for G in models(2.0, rs)]
    assert abs(ratios[0] / ratios[3] - 1) < 0.10
    assert ratios[2] > ratios[0] > ratios[3]
    print("  chi/chi0 at 2kF, same order: "
          + ", ".join(f"{r:.4f}" for r in ratios))

a, b, c, _ = limits(10.0)
crossing = np.sqrt(b / (a - c))
assert 1.8 < crossing < 2.2
print(f"rs = 10 bohr: limits cross at q/kF = {crossing:.3f}")
print("done: every assertion held")
```

It prints:

```
Hartree atomic units; G and its coefficients are dimensionless
largest density-wave test error in G: 4.6e-07
ring: recoil coefficient 2.5550, 4<k^2> 2.5539
Fermi sphere <k^2>/kF^2 from large-q response: 0.6014
mu of B88: 0.2743; mu of PBEsol: 0.1235
pi^2 beta/3 of PBEsol: 0.1513
Q^4 coefficient D: PBEsol -0.00784, B88 alone 0.07714
rs = 2 bohr: kF = 0.9596 1/bohr, n = 0.029842 1/bohr^3
  e_c = -0.04476 Ha, t_c = 0.02456 Ha
  A = 0.2677, B = 0.8265, C = 0.0402
  limits cross at q/kF = 1.906
  fit: g = 3.6326, alpha = 0.1125, b = 0.3997
  fit Q^4 coefficient at small q: 0.0498
  BLYP: A = 0.2653, D(LYP) = -0.01095, D(total) = 0.06620
  q/kF   ALDA  PBEsol   BLYP  Corradini
  0.5  0.0669  0.0664  0.0705  0.0696
  1.0  0.2677  0.2599  0.3315  0.2940
  1.5  0.6024  0.5627  0.9320  0.6383
  2.0  1.0709  0.9455  2.1203  0.9578
  2.5  1.6734  1.3671  4.2439  1.1354
  3.0  2.4096  1.7745  7.7496  1.2004
  ALDA vs fit for q <= 2kF: lowest -9.2 %, highest 11.8 %
  ALDA exceeds fit by 20 % at q/kF = 2.143
  chi/chi0 at 2kF, same order: 1.0119, 0.9910, 1.2282, 0.9930
rs = 5 bohr: kF = 0.3838 1/bohr, n = 0.001910 1/bohr^3
  e_c = -0.02822 Ha, t_c = 0.01244 Ha
  A = 0.2859, B = 0.9628, C = 0.0509
  limits cross at q/kF = 2.024
  fit: g = 4.0975, alpha = 0.0727, b = 0.3042
  fit Q^4 coefficient at small q: 0.0153
  BLYP: A = 0.2785, D(LYP) = -0.00810, D(total) = 0.06904
  q/kF   ALDA  PBEsol   BLYP  Corradini
  0.5  0.0715  0.0710  0.0740  0.0723
  1.0  0.2859  0.2780  0.3476  0.2934
  1.5  0.6432  0.6035  0.9763  0.6414
  2.0  1.1435  1.0180  2.2189  1.0237
  2.5  1.7867  1.4804  4.4380  1.3238
  3.0  2.5728  1.9377  8.0995  1.5007
  ALDA vs fit for q <= 2kF: lowest -2.6 %, highest 11.7 %
  ALDA exceeds fit by 20 % at q/kF = 2.213
  chi/chi0 at 2kF, same order: 1.0632, 1.0075, 2.0219, 1.0099
rs = 10 bohr: limits cross at q/kF = 2.019
done: every assertion held
```
